\section*{Seitz coefficients and valley-symmetry relations}

\subsection*{1. Definitions and premises}

A cubic crystal carries a current density of fixed direction $\mathbf i$ in a magnetic field $\mathbf B=B\mathbf h$. Both $\mathbf i$ and $\mathbf h$ are unit vectors with components along the cubic axes. With the resistivity tensor $\rho(\mathbf B)$ defined by $\mathbf E=\rho\,\mathbf j$, the measured resistivity is $\mathbf i\cdot\rho(\mathbf B)\,\mathbf i$. Its change $\Delta\rho$ from the zero-field value $\rho_0$ defines the Seitz coefficients $b,c,d$ at weak field:
\begin{equation}
\frac{\Delta\rho}{\rho_0B^2}=b+c\,(\mathbf i\cdot\mathbf h)^2+d\,S,\qquad S=\sum_{k=1}^{3}i_k^2h_k^2 .
\label{seitz}
\end{equation}
SI units are used, and the electron charge is $-e$ with $e>0$. The premises are as follows.

\begin{itemize}
\item Electrons of total density $n$ are shared equally among equivalent valleys. The valley axes $\mathbf n$ (unit vectors) form one family, $\langle100\rangle$, $\langle111\rangle$ or $\langle110\rangle$; $\mathbf n$ and $-\mathbf n$ denote the same axis.
\item Each valley is a parabolic spheroid about its axis. With $\mathbf k$ counted from the minimum, $\varepsilon=\frac12\hbar^2\,\mathbf k\cdot W\mathbf k$, where
\begin{equation}
W=w_t\,1+\Delta\,\mathbf n\mathbf n^{T},\quad \Delta=w_l-w_t,\quad w_t=\frac1{m_t},\quad w_l=\frac1{m_l}.
\label{W}
\end{equation}
\item The state is steady, homogeneous and isothermal. The semiclassical Boltzmann equation holds, and the response is linear in $\mathbf E$.
\item Collisions relax the deviation $g=f-f_0$ at the rate $-g/\tau(\varepsilon)$, with the same positive function $\tau$ in every valley. The average $\langle\tau^3\rangle$ defined in Section 3 is finite.
\end{itemize}
A spherical band is the case $\Delta=0$.

\subsection*{2. Solution of the Boltzmann equation}

The velocity is $\mathbf v=\hbar W\mathbf k$ and the force is $\hbar\dot{\mathbf k}=-e(\mathbf E+\mathbf v\times\mathbf B)$. Since $\nabla_{\mathbf k}f_0=\hbar\mathbf v f_0'$, with $f_0'=df_0/d\varepsilon$, and $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$, the magnetic force does not act on $f_0$. To first order in $\mathbf E$,
\begin{equation}
g=e\tau f_0'\,\mathbf v\cdot\mathbf E+\frac{e\tau}{\hbar}(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}g .
\label{boltz}
\end{equation}
Try $g=e\tau f_0'\,\mathbf v\cdot\mathbf G(\varepsilon)$. Gradients of functions of $\varepsilon$ are parallel to $\mathbf v$ and drop out of the last term. What remains is the gradient of $\mathbf v$ at fixed $\mathbf G$, which is $\hbar W\mathbf G$. With $(\mathbf v\times\mathbf B)\cdot W\mathbf G=\mathbf v\cdot(\mathbf B\times W\mathbf G)$, equation (\ref{boltz}) is satisfied if
\begin{equation}
\mathbf G=\mathbf E+\tau K\mathbf G,\qquad K=e[\mathbf B]W,\qquad [\mathbf B]\mathbf x=\mathbf B\times\mathbf x .
\label{G}
\end{equation}
The solution is unique. The difference of two solutions obeys (\ref{boltz}) with $\mathbf E=0$, so along a magnetic orbit it decays as $e^{-t/\tau}$ at constant $\tau$. The orbits on an ellipsoid are closed, so the difference must also be periodic, and hence it vanishes. Where $\mathbf v\parallel\mathbf B$ it vanishes directly.

The trace of $K$ is zero because $[\mathbf B]$ is antisymmetric and $W$ symmetric. Its determinant is zero because $\det[\mathbf B]=0$. The Cayley--Hamilton theorem then gives $K^3=-\omega^2K$, where $\omega^2$ is the sum of the principal $2\times2$ minors. In the principal axes of $W$, with eigenvalues $w_1,w_2,w_3$,
\begin{equation}
\omega^2=e^2\left(w_2w_3B_1^2+w_3w_1B_2^2+w_1w_2B_3^2\right).
\end{equation}
Hence
\begin{equation}
\mathbf G=\left[1+\frac{\tau K+\tau^2K^2}{1+\omega^2\tau^2}\right]\mathbf E ,
\label{res}
\end{equation}
as multiplication by $1-\tau K$ confirms: $(1-\tau K)(\tau K+\tau^2K^2)=\tau K-\tau^3K^3=(1+\omega^2\tau^2)\tau K$.

\subsection*{3. Current and weak-field expansion}

One valley of density $n_v$ contributes
\begin{equation}
\mathbf j_v=-e\int\frac{2\,d^3k}{(2\pi)^3}\,\mathbf v\,g
=e^2\int\frac{2\,d^3k}{(2\pi)^3}\,(-f_0')\,\tau\,\mathbf v(\mathbf v\cdot\mathbf G).
\end{equation}
Put $\mathbf v=W^{1/2}\mathbf u$. Then $u^2=2\varepsilon$, and the constant-energy surface is a sphere in $\mathbf u$ with uniform weight. The average of $\mathbf u\mathbf u^T$ over it is $(2\varepsilon/3)\,1$, so $\mathbf v\mathbf v^T$ averages to $(2\varepsilon/3)W$. The density of states is proportional to $\varepsilon^{1/2}$, and therefore
\begin{equation}
\mathbf j_v=n_ve^2W\langle\tau\mathbf G\rangle,\qquad
\langle X\rangle=\frac{\int_0^\infty X\,\varepsilon^{3/2}(-f_0')\,d\varepsilon}{\int_0^\infty\varepsilon^{3/2}(-f_0')\,d\varepsilon}.
\label{avg}
\end{equation}
The normalisation follows by parts: $\int\varepsilon^{3/2}(-f_0')\,d\varepsilon=\frac32\int\varepsilon^{1/2}f_0\,d\varepsilon$, and the factor $\frac32$ cancels the $\frac23$ of the shell average.

For small $B$ replace $1+\omega^2\tau^2$ by 1 in (\ref{res}). The error in the term linear in $K$ is
\begin{equation}
K\left\langle\frac{\omega^2\tau^4}{1+\omega^2\tau^2}\right\rangle
=\omega K\left\langle\tau^3\,\frac{\omega\tau}{1+\omega^2\tau^2}\right\rangle .
\end{equation}
The last average is dominated by $\langle\tau^3\rangle/2$ and tends to zero with $\omega$. Since $\omega K$ is of order $B^2$, the error is $o(B^2)$. The error in the $K^2$ term is $o(B^2)$ by the same argument. Averaging over the valleys (overline) gives the conductivity tensor to second order:
\begin{equation}
\sigma=ne^2\left\{\langle\tau\rangle\overline W+e\langle\tau^2\rangle\overline{W[\mathbf B]W}+e^2\langle\tau^3\rangle\overline{W[\mathbf B]W[\mathbf B]W}\right\}.
\label{sigma}
\end{equation}

\subsection*{4. The three valley averages}

Each family is invariant under permutation of the cubic axes and under reversal of one coordinate. Averages of products with an odd power of any $n_k$ therefore vanish, and $\overline{n_jn_k}=\delta_{jk}/3$.

\emph{Zeroth order.} From (\ref{W}), $\overline W=\bar w\,1$ with $\bar w=(2w_t+w_l)/3$. Hence $\sigma_0=1/\rho_0=ne^2\langle\tau\rangle\bar w$.

\emph{First order.} For any matrix $A$, $A\mathbf x\cdot(A\mathbf y\times A\mathbf z)=\det A\;\mathbf x\cdot(\mathbf y\times\mathbf z)$, so $A^T[A\mathbf y]A=\det A\,[\mathbf y]$. Take $A=W$ and $\mathbf y=W^{-1}\mathbf h$:
\begin{equation}
W[\mathbf h]W=\det W\,[W^{-1}\mathbf h].
\end{equation}
The average of $W^{-1}$ is $(2m_t+m_l)/3$ times the unit matrix, and $\det W=w_t^2w_l$. Therefore
\begin{equation}
\overline{W[\mathbf h]W}=\frac{w_t(w_t+2w_l)}{3}[\mathbf h].
\label{hallavg}
\end{equation}

\emph{Second order.} Since $[\mathbf h]^T=-[\mathbf h]$,
\begin{equation}
-\mathbf i\cdot W[\mathbf h]W[\mathbf h]W\mathbf i=q,\qquad q=\mathbf p\cdot W\mathbf p,\qquad \mathbf p=\mathbf h\times W\mathbf i .
\label{q}
\end{equation}
Insert $\mathbf p=w_t\,\mathbf h\times\mathbf i+\Delta(\mathbf n\cdot\mathbf i)\,\mathbf h\times\mathbf n$. The second part is normal to $\mathbf n$, so $\mathbf n\cdot\mathbf p=w_t\,\mathbf n\cdot(\mathbf h\times\mathbf i)$. With $q=w_tp^2+\Delta(\mathbf n\cdot\mathbf p)^2$,
\begin{eqnarray}
q&=&w_t^3|\mathbf h\times\mathbf i|^2
+2w_t^2\Delta(\mathbf n\cdot\mathbf i)\left[\mathbf n\cdot\mathbf i-(\mathbf h\cdot\mathbf i)(\mathbf h\cdot\mathbf n)\right]\nonumber\\
&&+\,w_t\Delta^2(\mathbf n\cdot\mathbf i)^2\left[1-(\mathbf n\cdot\mathbf h)^2\right]
+w_t^2\Delta\left[\mathbf n\cdot(\mathbf h\times\mathbf i)\right]^2 .
\end{eqnarray}
Now average, using $|\mathbf h\times\mathbf i|^2=1-(\mathbf i\cdot\mathbf h)^2$. The terms linear in $\Delta$ contribute $(\frac23+\frac13)w_t^2\Delta|\mathbf h\times\mathbf i|^2$, which joins the first term to give $w_t^2w_l|\mathbf h\times\mathbf i|^2$:
\begin{equation}
\bar q=w_t^2w_l\left[1-(\mathbf i\cdot\mathbf h)^2\right]+w_t\Delta^2\left(\frac13-F\right),\qquad
F=\overline{(\mathbf n\cdot\mathbf i)^2(\mathbf n\cdot\mathbf h)^2}.
\label{qbar}
\end{equation}
The valley family enters through $F$ alone. Let $\alpha=\overline{n_1^2n_2^2}$ and $D=\overline{n_1^4}$. Then
\begin{eqnarray}
F&=&D\,S+\alpha\sum_{j\neq k}\left(i_j^2h_k^2+2\,i_jh_j\,i_kh_k\right)\nonumber\\
&=&D\,S+\alpha\left\{1-S+2\left[(\mathbf i\cdot\mathbf h)^2-S\right]\right\}.
\end{eqnarray}
Squaring $n_1^2+n_2^2+n_3^2=1$ and averaging gives $3D+6\alpha=1$. Eliminating $D$,
\begin{equation}
F=\alpha\left[1+2(\mathbf i\cdot\mathbf h)^2\right]+\left(\frac13-5\alpha\right)S .
\label{F}
\end{equation}

\subsection*{5. Inversion to the resistivity}

Write (\ref{sigma}) as $\sigma=\sigma_0\{1+B\mu_H[\mathbf h]-B^2T\}$. Here $T$ is the matrix of the second-order term, with $\mathbf i\cdot T\mathbf i=\kappa\bar q$, and by (\ref{hallavg})
\begin{equation}
\mu_H=\frac{e\langle\tau^2\rangle}{\langle\tau\rangle}\,\frac{w_t(w_t+2w_l)}{2w_t+w_l},\qquad
\kappa=\frac{e^2\langle\tau^3\rangle}{\langle\tau\rangle\bar w}.
\label{mukappa}
\end{equation}
The inverse to second order is
\begin{equation}
\frac{\rho}{\rho_0}=1-B\mu_H[\mathbf h]+B^2\left(T+\mu_H^2[\mathbf h]^2\right).
\end{equation}
The linear term is antisymmetric and drops out of $\mathbf i\cdot\rho\,\mathbf i$. With $[\mathbf h]^2=\mathbf h\mathbf h^T-1$,
\begin{equation}
\frac{\Delta\rho}{\rho_0B^2}=\kappa\bar q-\mu_H^2\left[1-(\mathbf i\cdot\mathbf h)^2\right].
\label{mr}
\end{equation}
The subtracted term comes from the Hall field, which builds up because the current is held along $\mathbf i$.

\subsection*{6. Seitz coefficients and symmetry relations}

Define
\begin{equation}
P=\kappa w_t^2w_l-\mu_H^2,\qquad Q=\kappa w_t(w_l-w_t)^2\ge0 .
\label{PQ}
\end{equation}
Inserting (\ref{qbar}) and (\ref{F}) into (\ref{mr}) and comparing with (\ref{seitz}) gives
\begin{equation}
b=P+\left(\frac13-\alpha\right)Q,\qquad c=-P-2\alpha Q,\qquad d=\left(5\alpha-\frac13\right)Q .
\label{bcd}
\end{equation}
The sum $b+c=(\frac13-3\alpha)Q$ is free of $P$, and hence of the Hall term. Thus $b+c$ and $d$ are both fixed multiples of $Q$, and their ratio depends neither on the masses nor on $\tau(\varepsilon)$.

The values of $\alpha$ follow by counting. A $\langle100\rangle$ axis has one nonzero component, so $\alpha=0$. Each $\langle111\rangle$ axis has $n_k^2=\frac13$, so $\alpha=\frac19$. Of the six $\langle110\rangle$ axes, two have $n_1^2n_2^2=\frac14$ and the others zero, so $\alpha=\frac1{12}$. For $w_l\neq w_t$:

\begin{center}
\begin{tabular}{lcccl}
valleys & $\alpha$ & $b+c$ & $d$ & relation\\ \hline
spherical & -- & $0$ & $0$ & $b+c=0,\ d=0$\\
$\langle100\rangle$ & $0$ & $Q/3$ & $-Q/3$ & $b+c+d=0,\ d<0$\\
$\langle111\rangle$ & $1/9$ & $0$ & $2Q/9$ & $b+c=0,\ d>0$\\
$\langle110\rangle$ & $1/12$ & $Q/12$ & $Q/12$ & $b+c-d=0,\ d>0$
\end{tabular}
\end{center}

Within the premises, the ratio $(b+c)/d$ equals $-1$, $0$ or $+1$ and so identifies the family. Two longitudinal measurements ($\mathbf h=\mathbf i$) suffice to find it. Let $L_{100}$ and $L_{110}$ be the values of $\Delta\rho/(\rho_0B^2)$ for $\mathbf i=\mathbf h$ along $[100]$ and $[110]$, where $S=1$ and $S=\frac12$. Then
\begin{equation}
d=2(L_{100}-L_{110}),\qquad b+c=2L_{110}-L_{100}.
\end{equation}

For $\langle100\rangle$ valleys the relation $b+c+d=0$ states that $L_{100}=0$. The cause is visible in (\ref{G}). With $\mathbf E\parallel\mathbf B\parallel[100]$, the vector $W\mathbf E$ is parallel to $\mathbf B$ in every valley, so $K\mathbf E=0$ and $\mathbf G=\mathbf E$. This step uses no expansion in $B$, so within the premises this longitudinal effect vanishes at any field strength.

\subsection*{7. Illustration: a model of n-GaP with X valleys}

All electrons are taken to occupy X valleys, whose axes are $\langle100\rangle$, so $\alpha=0$. The masses are assumed to be $m_t=$ 0.25 $m_0$ and $m_l=$ 1.5 $m_0$, with $m_0$ the free-electron mass. The electron gas is assumed nondegenerate, with $\tau=\tau_0x^{-1/2}$, $x=\varepsilon/k_BT$, and an assumed $\tau_0=$ 0.05 ps. The results below are those of this model.

With $-f_0'\propto e^{-x}$, equation (\ref{avg}) gives
\begin{equation}
\langle\tau^p\rangle=\tau_0^p\,\frac{\Gamma\left(\frac52-\frac p2\right)}{\Gamma\left(\frac52\right)},\qquad p=1,2,3,
\end{equation}
so $\langle\tau^3\rangle$ is finite, as required. The zero-field mobility $e\langle\tau\rangle\bar w$ is 191 cm$^2$/(V s), and $\mu_H$ from (\ref{mukappa}) is 192 cm$^2$/(V s).

Equation (\ref{PQ}) yields $P=$ −8.25 × 10⁻⁵ T$^{-2}$ and $Q=$ 0.00119 T$^{-2}$. From (\ref{bcd}),

\begin{center}
\begin{tabular}{cl}
coefficient & value (T$^{-2}$)\\ \hline
$b$ & 3.14 × 10⁻⁴\\
$c$ & 8.25 × 10⁻⁵\\
$d$ & −3.97 × 10⁻⁴
\end{tabular}
\end{center}

The coefficients satisfy $b+c+d=0$ with $d<0$. At $B=$ 1 T the relative resistivity change $\Delta\rho/\rho_0$ is:

\begin{center}
\begin{tabular}{lll}
$\mathbf i$ & $\mathbf h$ & $\Delta\rho/\rho_0$\\ \hline
$[100]$ & $[100]$ & 0\\
$[110]$ & $[110]$ & 1.98 × 10⁻⁴\\
$[111]$ & $[111]$ & 2.64 × 10⁻⁴\\
$[100]$ & $[001]$ & 3.14 × 10⁻⁴\\
$[110]$ & $[1\bar10]$ & 1.16 × 10⁻⁴
\end{tabular}
\end{center}

The expansion can be checked at this field, where $e\tau_0B/m_t=$ 0.0352. Take the oblique directions $\mathbf i=(3,4,0)/5$ and $\mathbf h=(2,1,2)/3$, for which $(\mathbf i\cdot\mathbf h)^2=\frac49$ and $S=\frac{52}{225}$. The Seitz form (\ref{seitz}) gives $\Delta\rho/\rho_0=$ 2.59 × 10⁻⁴. Inserting the unexpanded solution (\ref{res}) into (\ref{avg}), summing over the three valley axes and inverting the full conductivity tensor gives 2.58 × 10⁻⁴. The two values agree within one percent.